# The Gilbert Equation from a Berry-Phase Lagrangian and Rayleigh Damping: test program

```python
"""Gilbert equation from a Berry-phase Lagrangian and a Rayleigh function.

Result under test, for a unit magnetization vector m of a single-domain magnet:
    L = J A_n(m).dm/dt - E(m),   A_n = n x m / (1 + n.m),   J = Ms V / gamma
    R = (alpha J / 2) |dm/dt|^2
give   dm/dt = -gamma m x B + alpha m x dm/dt,   B = -(dE/dm)/(Ms V),
and replacing n by n' (string moved from -n to -n') adds -J dOmega/dt to L,
Omega being the signed solid angle of the spherical triangle (n, n', m).
Ms: magnetization, V: volume, gamma > 0: gyromagnetic ratio, alpha: damping.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import jnp_zeros

z_axis = np.array([0.0, 0.0, 1.0])
tilted = np.array([1.0, 2.0, 2.0]) / 3


def cross_matrix(a):
    return np.array([[0, -a[2], a[1]], [a[2], 0, -a[0]], [-a[1], a[0], 0]])


def gilbert_velocity(m, field, alpha, gamma=1.0):
    """Solve the implicit Gilbert equation for dm/dt."""
    mx = cross_matrix(m)
    return np.linalg.solve(np.eye(3) - alpha * mx, -gamma * mx @ field)


# --- Lagrange equations in angles against the vector Gilbert equation ---
th, ph, vth, vph = sp.symbols("theta phi v_theta v_phi", real=True)
x, y, z = sp.symbols("x y z", real=True)
moment, gam, damp = 1.7, 0.6, 0.23
J_test = moment / gam
energy_xyz = -0.7*z**2 + 0.4*x**2*y - 0.3*x + 0.5*y*z
gradient = sp.lambdify((x, y, z), [sp.diff(energy_xyz, s) for s in (x, y, z)])
m_sym = sp.Matrix([sp.sin(th)*sp.cos(ph), sp.sin(th)*sp.sin(ph), sp.cos(th)])
mdot_sym = m_sym.diff(th)*vth + m_sym.diff(ph)*vph
energy_ang = energy_xyz.subs(dict(zip((x, y, z), m_sym)), simultaneous=True)
rayleigh = damp * J_test / 2 * mdot_sym.dot(mdot_sym)
rng = np.random.default_rng(4)
worst_lagrange = 0.0
third = sp.Rational(1, 3)
for n_sym in (sp.Matrix([0, 0, 1]), sp.Matrix([0, 0, -1]),
              sp.Matrix([third, 2*third, 2*third])):
    A_sym = n_sym.cross(m_sym) / (1 + n_sym.dot(m_sym))
    lagr = J_test * A_sym.dot(mdot_sym) - energy_ang
    residuals = []
    for q, v in ((th, vth), (ph, vph)):
        p = sp.diff(lagr, v)
        residuals.append(sp.diff(p, th)*vth + sp.diff(p, ph)*vph
                         - sp.diff(lagr, q) + sp.diff(rayleigh, v))
    residual = sp.lambdify((th, ph, vth, vph), residuals)
    for _ in range(6):
        t0, p0 = rng.uniform(0.4, 1.5), rng.uniform(0.0, 2.5)
        m = np.array([np.sin(t0)*np.cos(p0), np.sin(t0)*np.sin(p0), np.cos(t0)])
        field = -np.array(gradient(*m)) / moment
        mdot = gilbert_velocity(m, field, damp, gam)
        e_th = np.array([np.cos(t0)*np.cos(p0), np.cos(t0)*np.sin(p0), -np.sin(t0)])
        e_ph = np.array([-np.sin(p0), np.cos(p0), 0.0])
        r = residual(t0, p0, mdot @ e_th, mdot @ e_ph / np.sin(t0))
        worst_lagrange = max(worst_lagrange, np.max(np.abs(r)))
assert worst_lagrange < 1e-10


# --- moving the string: line integral against the triangle's solid angle ---
def connection(m, n):
    return np.cross(n, m) / (1 + m @ n)[:, None]


def triangle_angle(n1, n2, m):
    return 2*np.arctan2(m @ np.cross(n1, n2), 1 + n1 @ n2 + n1 @ m + n2 @ m)


def path(t):
    v = np.array([0.8*np.cos(2*t), 0.7*np.sin(3*t), 0.6 + 0.2*t]).T
    vd = np.array([-1.6*np.sin(2*t), 2.1*np.cos(3*t), 0.2 + 0*t]).T
    size = np.linalg.norm(v, axis=1)[:, None]
    m = v / size
    return m, (vd - m*np.sum(m*vd, axis=1)[:, None]) / size


nodes, weights = np.polynomial.legendre.leggauss(300)
m_path, v_path = path(1.5*(nodes + 1))
change = connection(m_path, tilted) - connection(m_path, z_axis)
line_integral = 1.5 * weights @ np.sum(change*v_path, axis=1)
ends = path(np.array([0.0, 3.0]))[0]
boundary_term = -(triangle_angle(z_axis, tilted, ends[1])
                  - triangle_angle(z_axis, tilted, ends[0]))
assert abs(line_integral) > 0.01
assert abs(line_integral - boundary_term) < 1e-9


def circulation(n, axis, radius, count=2000):
    """Integral of A_n.dm, anticlockwise about the outward axis."""
    e1 = np.cross(axis, [0.3, 0.5, -0.8])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(axis, e1)
    s = 2*np.pi*np.arange(count)[:, None]/count
    m = np.cos(radius)*axis + np.sin(radius)*(e1*np.cos(s) + e2*np.sin(s))
    dm = np.sin(radius)*(-e1*np.sin(s) + e2*np.cos(s))
    return np.sum(connection(m, n)*dm)*2*np.pi/count


cap_axis = np.array([2.0, -2.0, 1.0]) / 3
cap_integral = circulation(tilted, cap_axis, 0.8)
cap_area = 2*np.pi*quad(np.sin, 0, 0.8)[0]
assert abs(cap_integral - cap_area) < 1e-9
wind_new = circulation(tilted, -tilted, 0.3) - circulation(z_axis, -tilted, 0.3)
wind_old = circulation(tilted, -z_axis, 0.3) - circulation(z_axis, -z_axis, 0.3)
assert abs(wind_new + 4*np.pi) < 1e-9 and abs(wind_old - 4*np.pi) < 1e-9

# --- worked example: rough typical perpendicular CoFeB/MgO free layer ---
gamma = const.physical_constants["electron gyromag. ratio"][0]
diameter, thickness = 24e-9, 2e-9
Ms, K_eff, alpha, stiffness = 1.0e6, 2.0e5, 0.01, 15e-12
B_applied, temperature = 0.6, 300.0
theta1, theta2 = np.radians(9.0), np.radians(171.0)
volume = np.pi*diameter**2*thickness/4
J = Ms*volume/gamma
B_K = 2*K_eff/Ms
h = B_applied/B_K


def reversal_time(start, end):
    def F(u):
        return (-np.log(1 - u)/(2*(B_applied - B_K))
                + np.log(1 + u)/(2*(B_applied + B_K))
                + B_K/(B_applied**2 - B_K**2)*np.log(B_applied - B_K*u))
    return (1 + alpha**2)/(alpha*gamma)*(F(np.cos(start)) - F(np.cos(end)))


def precession_rate(theta):
    return -gamma*(B_applied - B_K*np.cos(theta))/(1 + alpha**2)


def rates(t, s):
    """Time unit 1/(gamma B_K); extra entries: azimuth, heat, two actions/J."""
    m = s[:3]
    v = gilbert_velocity(m, np.array([0.0, 0.0, m[2] - h]), alpha)
    swirl = m[0]*v[1] - m[1]*v[0]
    return np.concatenate((v, [swirl/(m[0]**2 + m[1]**2), alpha*(v @ v),
                               swirl/(1 + m[2]), -swirl/(1 - m[2])]))


def arrived(t, s):
    return s[2] - np.cos(theta2)


arrived.terminal = True
start = np.array([np.sin(theta1), 0, np.cos(theta1), 0, 0, 0, 0])
run = solve_ivp(rates, (0, 5000), start, method="DOP853", rtol=1e-10,
                atol=1e-12, events=arrived)
assert len(run.t_events[0]) == 1
final = run.y_events[0][0]
time_numeric = run.t_events[0][0]/(gamma*B_K)
time_formula = reversal_time(theta1, theta2)
azimuth = -np.log(np.tan(theta2/2)/np.tan(theta1/2))/alpha
action_south = 2/alpha*np.log(np.cos(theta2/2)/np.cos(theta1/2))
action_north = 2/alpha*np.log(np.sin(theta2/2)/np.sin(theta1/2))


def static_energy(theta):
    return volume*(K_eff*np.sin(theta)**2 + Ms*B_applied*np.cos(theta))


energy_lost = static_energy(theta1) - static_energy(theta2)
heat_numeric = final[4]*Ms*volume*B_K
assert abs(np.linalg.norm(final[:3]) - 1) < 1e-7
assert abs(time_numeric/time_formula - 1) < 1e-6
assert abs(final[3]/azimuth - 1) < 1e-6
assert abs(heat_numeric/energy_lost - 1) < 1e-6
assert abs(final[5]/action_south - 1) < 1e-6
assert abs(final[6]/action_north - 1) < 1e-6
assert abs((final[6] - final[5])/(-2*azimuth) - 1) < 1e-6
assert abs(rates(0, start)[3]*gamma*B_K/precession_rate(theta1) - 1) < 1e-10

# --- neglected effects: temperature ---
barrier = K_eff*volume
ratio_room = barrier/(const.k*temperature)
ratio_hot = barrier/(const.k*358.0)


def boltzmann(theta):
    return np.sin(theta)*np.exp(-ratio_room*np.sin(theta)**2)


mean_square = (quad(lambda q: q*q*boltzmann(q), 0, np.pi/2)[0]
               / quad(boltzmann, 0, np.pi/2)[0])
rms_angle = np.sqrt(mean_square)
rms_small = np.sqrt(1/ratio_room)
assert abs(rms_small/rms_angle - 1) < 0.03  # next order in kT/barrier
delay_half_angle = reversal_time(theta1/2, theta2) - time_formula


# --- neglected effects: non-uniform motion, tested on two coupled halves ---
def fastest_growth(b_exchange, theta, anisotropy):
    """Largest growth rate/gamma about uniform precession, in its own frame."""
    def torque(s):
        out = []
        for own, other in ((s[:3], s[3:]), (s[3:], s[:3])):
            field = b_exchange/2*(other - own)
            field = field + anisotropy*(own[2] - np.cos(theta))*z_axis
            out.append(-np.cross(own, field))
        return np.concatenate(out)
    base = np.tile([np.sin(theta), 0, np.cos(theta)], 2)
    step = 1e-3*np.eye(6)
    jac = np.array([(torque(base + d) - torque(base - d))/2e-3 for d in step]).T
    return np.max(np.linalg.eigvals(jac).real)


angle = np.radians(60)
unstable = fastest_growth(0.10, angle, B_K)
stable = fastest_growth(0.35, angle, B_K)
assert abs(unstable - np.sqrt(0.10*(B_K*np.sin(angle)**2 - 0.10))) < 1e-4
assert abs(stable) < 1e-4
wave_number = jnp_zeros(1, 1)[0]/(diameter/2)
b_mode = 2*stiffness*wave_number**2/Ms
kt = wave_number*thickness
film_factor = (1 - np.exp(-kt))/kt


def sheet_field(s):
    """Normal field of a cosine charge sheet at scaled distance s (Coulomb)."""
    return quad(lambda q: 1/(1 + q*q), 0, np.inf, weight="cos", wvar=s)[0]/np.pi


gx, gw = np.polynomial.legendre.leggauss(8)
film_numeric = sum(w*sheet_field(kt*(g + 1)/2) for g, w in zip(gx, gw))
assert abs(film_numeric - film_factor) < 1e-5
dipolar_shift = const.mu_0*Ms*(1 - film_factor)
assert b_mode > B_K + dipolar_shift

# --- printed numbers ---
print(f"largest Lagrange residual, three strings: {worst_lagrange:.1e}")
print(f"string move, line integral: {line_integral:.8f} rad")
print(f"string move, boundary term: {boundary_term:.8f} rad")
print(f"cap of radius 0.8 rad, loop integral: {cap_integral:.6f} sr")
print(f"cap of radius 0.8 rad, area: {cap_area:.6f} sr")
print(f"winding round new string / pi: {wind_new/np.pi:.6f}")
print(f"winding round old string / pi: {wind_old/np.pi:.6f}")
print(f"gamma: {gamma:.5e} rad/(s T)")
print(f"diameter: {diameter*1e9:.0f} nm")
print(f"thickness: {thickness*1e9:.1f} nm")
print(f"volume: {volume*1e27:.1f} nm^3")
print(f"Ms: {Ms/1e6:.2f} MA/m")
print(f"effective anisotropy: {K_eff/1e6:.2f} MJ/m^3")
print(f"alpha: {alpha:.3f}")
print(f"exchange stiffness: {stiffness*1e12:.0f} pJ/m")
print(f"anisotropy field B_K: {B_K:.3f} T")
print(f"applied field along -z: {B_applied:.3f} T")
print(f"J: {J:.4e} J s")
print(f"J/hbar: {J/const.hbar:.4e}")
print(f"start angle: {np.degrees(theta1):.1f} deg")
print(f"end angle: {np.degrees(theta2):.1f} deg")
print(f"precession frequency at start: {abs(precession_rate(theta1))/2e9/np.pi:.3f} GHz")
print(f"precession frequency at end: {abs(precession_rate(theta2))/2e9/np.pi:.3f} GHz")
print(f"reversal time, formula: {time_formula*1e9:.5f} ns")
print(f"reversal time, integration: {time_numeric*1e9:.5f} ns")
print(f"azimuth change, formula: {azimuth:.4f} rad")
print(f"azimuth change, integration: {final[3]:.4f} rad")
print(f"number of turns: {abs(azimuth)/(2*np.pi):.3f}")
print(f"energy lost, end points: {energy_lost/const.e:.5f} eV")
print(f"energy lost, integral of 2R: {heat_numeric/const.e:.5f} eV")
print(f"kinetic action/J, south string, formula: {action_south:.4f} rad")
print(f"kinetic action/J, south string, integration: {final[5]:.4f} rad")
print(f"kinetic action/J, north string, formula: {action_north:.4f} rad")
print(f"kinetic action/J, north string, integration: {final[6]:.4f} rad")
print(f"north minus south action/J: {final[6]-final[5]:.4f} rad")
print(f"barrier: {barrier/const.e:.4f} eV")
print(f"barrier/kT at 300 K: {ratio_room:.2f}")
print(f"barrier/kT at 358 K, same parameters: {ratio_hot:.2f}")
print(f"thermal rms angle, Boltzmann integral: {np.degrees(rms_angle):.2f} deg")
print(f"thermal rms angle, small-angle formula: {np.degrees(rms_small):.2f} deg")
print(f"extra time if start angle is halved: {delay_half_angle*1e9:.3f} ns")
print(f"two halves, b=0.10 T, 60 deg, growth/gamma: {unstable:.5f} T")
print(f"two halves, b=0.35 T, 60 deg, growth/gamma: {abs(stable):.5f} T")
print(f"lowest disc mode wave number: {wave_number*1e-9:.4f} rad/nm")
print(f"exchange field of that mode: {b_mode:.3f} T")
print(f"dipolar shift, film estimate: {dipolar_shift:.3f} T")
print(f"B_K plus dipolar shift: {B_K+dipolar_shift:.3f} T")
print("no test failed")
```

Running it gives:

```
largest Lagrange residual, three strings: 4.9e-15
string move, line integral: -0.18934947 rad
string move, boundary term: -0.18934947 rad
cap of radius 0.8 rad, loop integral: 1.905648 sr
cap of radius 0.8 rad, area: 1.905648 sr
winding round new string / pi: -4.000000
winding round old string / pi: 4.000000
gamma: 1.76086e+11 rad/(s T)
diameter: 24 nm
thickness: 2.0 nm
volume: 904.8 nm^3
Ms: 1.00 MA/m
effective anisotropy: 0.20 MJ/m^3
alpha: 0.010
exchange stiffness: 15 pJ/m
anisotropy field B_K: 0.400 T
applied field along -z: 0.600 T
J: 5.1383e-30 J s
J/hbar: 4.8724e+04
start angle: 9.0 deg
end angle: 171.0 deg
precession frequency at start: 5.742 GHz
precession frequency at end: 27.884 GHz
reversal time, formula: 6.86790 ns
reversal time, integration: 6.86790 ns
azimuth change, formula: -508.4181 rad
azimuth change, integration: -508.4181 rad
number of turns: 80.917
energy lost, end points: 6.69319 eV
energy lost, integral of 2R: 6.69319 eV
kinetic action/J, south string, formula: -508.4181 rad
kinetic action/J, south string, integration: -508.4181 rad
kinetic action/J, north string, formula: 508.4181 rad
kinetic action/J, north string, integration: 508.4181 rad
north minus south action/J: 1016.8362 rad
barrier: 1.1294 eV
barrier/kT at 300 K: 43.69
barrier/kT at 358 K, same parameters: 36.61
thermal rms angle, Boltzmann integral: 8.79 deg
thermal rms angle, small-angle formula: 8.67 deg
extra time if start angle is halved: 1.947 ns
two halves, b=0.10 T, 60 deg, growth/gamma: 0.14142 T
two halves, b=0.35 T, 60 deg, growth/gamma: 0.00000 T
lowest disc mode wave number: 0.1534 rad/nm
exchange field of that mode: 0.706 T
dipolar shift, film estimate: 0.175 T
B_K plus dipolar shift: 0.575 T
no test failed
```
